\section*{Void opening at a Cu/SiN cap: surface energy, contact angle and flaw size from stress data}

\subsection*{Data and unknowns}

I have two sets of readings on a model copper film under a weakly bonded silicon nitride cap, both at $T=$ 500 K. All readings were made for this exercise and are rounded as data are. The first set gives the median time $\tau_i$ until a void appears on patch-free interface under a hydrostatic tension $\sigma_i$. The second gives the tension $S_j$ at which a void breaks out of a circular patch of radius $R_j$ on which the cap doesn't adhere at all.

\begin{center}
\begin{tabular}{cc|cc}
$\sigma_i$ (GPa) & $\tau_i$ (s) & $R_j$ (nm) & $S_j$ (MPa)\\ \hline
0.47 & 93000 & 10 & 79\\
0.49 & 7600 & 15 & 51\\
0.51 & 1030 & 20 & 39\\
0.53 & 140 & 30 & 26
\end{tabular}
\end{center}

Each $\ln\tau_i$ has a standard error $\epsilon_y=$ 0.10, and each $S_j$ a relative standard error $\epsilon_S=$ 3 percent. I take these errors as independent, and the radii, the temperature and the $\sigma_i$ as known. A common error in the stress scale comes in later.

I want the surface energy $\gamma$ of the copper, the contact angle $\theta$ and the work of adhesion $W$ of the interface. From the patch data and the tension in a line I then size an unknown flaw in that line.

\subsection*{Free energy of a void on the cap}

My conventions: $\sigma>0$ is tension, and angles are measured through the void. The void is empty, $\gamma$ is isotropic, the interface is flat, and $\sigma$ stays fixed while the void forms. Copper that leaves the void goes to sinks under the same tension, so a void of volume $V$ gains the work $\sigma V$. I leave out any further elastic energy.

With $\gamma_i$ for the bonded interface and $\gamma_s$ for the bare nitride, Young's equation and the definition of $W$ read
\begin{equation}
\gamma\cos\theta=\gamma_i-\gamma_s,\qquad W=\gamma+\gamma_s-\gamma_i=\gamma(1-\cos\theta).
\end{equation}
Weaker adhesion at fixed $\gamma$ therefore means a smaller $\theta$.

I don't impose $\theta$ on the void at the start. I take a spherical cap with base radius $a$ and a free edge angle $\psi$, and write $x=\tan(\psi/2)$. Its height is $ax$, its volume is $\pi a^3x(3+x^2)/6$ and its curved area is $\pi a^2(1+x^2)$. The free energy on bonded interface is then
\begin{equation}
\Delta G=-\frac{\pi\sigma a^3}{6}x(3+x^2)+\pi a^2\gamma\,(1+x^2-\cos\theta).
\end{equation}
At fixed $a$ the derivative with respect to $x$ is
\begin{equation}
\frac{\partial\Delta G}{\partial x}=\frac{\pi a^2(1+x^2)}{2}\left(\frac{4\gamma x}{1+x^2}-\sigma a\right),
\end{equation}
which vanishes when
\begin{equation}
\sigma a=2\gamma\sin\psi .
\end{equation}
This is the pressure balance $\sigma=2\gamma/r$ for a cap of curvature radius $r=a/\sin\psi$. For $\psi<\pi/2$ it is a minimum in $x$. Along such balanced caps the edge feels
\begin{equation}
\frac{\partial\Delta G}{\partial a}=2\pi a\gamma(\cos\psi-\cos\theta).
\end{equation}
So $\Delta G$ rises with $a$ while $\psi<\theta$ and falls once $\psi>\theta$. For $\theta<\pi/2$ the top of the path lies at $\psi=\theta$, where
\begin{equation}
r^*=\frac{2\gamma}{\sigma},\qquad a^*=\frac{2\gamma\sin\theta}{\sigma}.
\end{equation}
Putting this back into $\Delta G$ gives the barrier
\begin{equation}
\Delta G^*=\frac{16\pi\gamma^3}{3\sigma^2}f(\theta),\qquad f(\theta)=\frac{2-3\cos\theta+\cos^3\theta}{4}.
\end{equation}

\subsection*{The patch}

Inside the patch $W=0$, so $\cos\theta$ is replaced by 1 in the edge derivative. The derivative is then negative for every $\psi>0$, and the edge runs out to the rim at $a=R_p$. There it meets bonded interface and stays as long as $\psi<\theta$. Raising $\sigma$ bulges the void, since $\sin\psi=\sigma R_p/(2\gamma)$. For $\theta\le\pi/2$ the edge is released at $\psi=\theta$:
\begin{equation}
\sigma_c=\frac{2\gamma\sin\theta}{R_p}.
\end{equation}
This is the tension at which $a^*$ has shrunk to $R_p$, so no barrier is left. If $\theta>\pi/2$, the pressure balance is lost earlier, at $\psi=\pi/2$, and $\sigma_c=2\gamma/R_p$ instead. I must check afterwards which case my data belong to. I read the $S_j$ as these barrier-free thresholds, with no help from thermal activation.

\subsection*{Reducing the data to two numbers}

The patch data should obey $S_jR_j=K$ with $K=2\gamma\sin\theta$. Equal relative errors call for the plain mean of the four products:
\begin{equation}
K=\frac14\sum_j S_jR_j .
\end{equation}
I get $K=$ 0.779 J/m$^2$. Each product has the standard error $\epsilon_SK$, so $u_K=\epsilon_S/2=$ 1.5 percent is the relative error of $K$. All four products lie within $\epsilon_S$ of the mean.

For the incubation times I assume $\tau=\tau_0\exp(\Delta G^*/k_BT)$ with one $\tau_0$ for all four tensions. Writing $\Delta G^*=M/\sigma^2$, I expect a straight line in $q_i=1/\sigma_i^2$ with slope $b=M/(k_BT)$. Least squares gives
\begin{equation}
b=\frac{\sum_i(q_i-\bar q)\ln(\tau_i/\tau_4)}{\sum_i(q_i-\bar q)^2},\qquad
u_M=\frac{\epsilon_y}{b\sqrt{\sum_i(q_i-\bar q)^2}} .
\end{equation}
Dividing by $\tau_4$ changes nothing, because the weights $q_i-\bar q$ sum to zero. The slope is $b=$ 6.67 GPa$^2$, with a relative error $u_M=$ 2.1 percent. Since $T$ is taken as known, $M$ has the same relative error. The residuals in $\ln\tau$ all stay below $\epsilon_y$. At 0.47 GPa the barrier comes to 1.30 eV.

\subsection*{Inversion}

Two numbers, two unknowns. I eliminate $\gamma=K/(2\sin\theta)$ from $M=16\pi\gamma^3f/3$ and write $t=\tan(\theta/2)$. The trigonometry collapses to a cubic:
\begin{equation}
t^3+3t=X,\qquad X=\frac{12M}{\pi K^3}.
\end{equation}
The left side increases with $t$, so there is one real root. Setting $t=2\sinh w$ turns the cubic into $2\sinh 3w=X$, hence
\begin{equation}
t=2\sinh\!\left[\tfrac13\,\mathrm{arsinh}\frac X2\right],\quad
\theta=2\arctan t,\quad
\gamma=\frac{K(1+t^2)}{4t},\quad
W=\frac{Kt}{2}.
\end{equation}
The last expression follows from $1-\cos\theta=2t^2/(1+t^2)$.

My data give $X=$ 0.373 and $t=$ 0.124. Now the check on the angle. Had $\theta$ exceeded $\pi/2$, the patch data would have meant $K=2\gamma$, and the barrier would have required $f=X/8$. But $f>1/2$ for such angles, which needs $X>4$. My $X$ is smaller, so that case is out and the formula with $\sin\theta$ applies.

\subsection*{How the errors carry through}

I work to first order and abbreviate $c=\cos\theta$. From the definition of $X$,
\begin{equation}
\frac{dX}{X}=\frac{dM}{M}-3\frac{dK}{K}.
\end{equation}
From the cubic, with $(3+t^2)/(1+t^2)=2+c$,
\begin{equation}
\frac{dt}{t}=\frac{2+c}{3}\left(\frac{dM}{M}-3\frac{dK}{K}\right),\qquad d\theta=\sin\theta\,\frac{dt}{t}.
\end{equation}
The closed forms for $\gamma$ and $W$ give $d\gamma/\gamma=dK/K-c\,dt/t$ and $dW/W=dK/K+dt/t$. Inserting $dt/t$,
\begin{align}
\frac{d\gamma}{\gamma}&=-\frac{c(2+c)}{3}\frac{dM}{M}+(1+c)^2\frac{dK}{K},\\
\frac{dW}{W}&=\frac{2+c}{3}\frac{dM}{M}-(1+c)\frac{dK}{K}.
\end{align}
The two data sets are independent, so I add their contributions in quadrature:
\begin{align}
u_\theta&=\sin\theta\,\frac{2+c}{3}\sqrt{u_M^2+9u_K^2},\\
u_\gamma&=\sqrt{\left[\frac{c(2+c)}{3}u_M\right]^2+\left[(1+c)^2u_K\right]^2},\\
u_W&=\sqrt{\left[\frac{2+c}{3}u_M\right]^2+\left[(1+c)u_K\right]^2}.
\end{align}
Here $u_\gamma$ and $u_W$ are relative errors, and $u_\theta$ is in radians. The inferred values are:

\begin{center}
\begin{tabular}{lcc}
 & value & standard error\\ \hline
$\gamma$ (J/m$^2$) & 1.60 & 0.10\\
$\theta$ (degrees) & 14.1 & 0.7\\
$W$ (mJ/m$^2$) & 48.1 & 1.7
\end{tabular}
\end{center}

The factor $(1+c)^2$ is 3.88 here. The patch readings thus contribute more to the error of $\gamma$ than the incubation times do, although $u_K$ is smaller than $u_M$. If I could repeat one set, I'd repeat the patches. The errors of $\gamma$ and $\theta$ have opposite signs for a shift in either data set, and $W$ comes out with a smaller relative error than $\gamma$.

Next, the stress scale. Suppose all $\sigma_i$ and $S_j$ are multiplied by $1+\delta$ with small $\delta$. Then $dM/M=2\delta$ and $dK/K=\delta$, so that
\begin{equation}
\frac{d\gamma}{\gamma}=\frac{3+2c+c^2}{3}\,\delta,\qquad \frac{dW}{W}=\frac{1-c}{3}\,\delta .
\end{equation}
The factors are 1.96 for $\gamma$ and 0.010 for $W$. A wrong load calibration spoils my surface energy and hardly touches my work of adhesion.

One premise deserves a number. At 0.47 GPa the critical void has a base radius of 1.66 nm and a height of 0.20 nm. The inferred $\gamma$ and $\theta$ are therefore parameters of a continuum cap model carried down to that height.

\subsection*{Sizing an unknown flaw}

The last reading, also made for the exercise, comes from a line with the same interface. It was stress-free, was cooled by $\Delta T=$ 9 K to the same final temperature $T$, and a void opened at that point. The standard error of $\Delta T$ is 0.3 K. I assume that rigid surroundings hold the total strain of the line at zero. Each normal elastic strain is then $\alpha\Delta T$, and cubic symmetry makes the stress hydrostatic:
\begin{equation}
\sigma_L=(C_{11}+2C_{12})\,\alpha\,\Delta T .
\end{equation}
I use the compiled values $C_{11}=$ 168.3 GPa and $C_{12}=$ 121.2 GPa (room temperature, listed by Blaschke) and $\alpha=$ 16.5 ppm/K (293 K, Kaye and Laby Online), and carry them unchanged to $T$. This gives $\sigma_L=$ 61.0 MPa.

On patch-free interface the barrier at this tension would be $b/\sigma_L^2=$ 1790 in units of $k_BT$. A circular adhesion-free patch removes it altogether if its radius is
\begin{equation}
R_L=\frac{K}{\sigma_L},\qquad \frac{u(R_L)}{R_L}=\sqrt{u_K^2+\left(\frac{u(\Delta T)}{\Delta T}\right)^2}.
\end{equation}
I find $R_L=$ 12.8 nm with a standard error of 0.5 nm, taking the elastic constants and $\alpha$ as known. This step needs $K$ alone. The separate values of $\gamma$ and $\theta$, with their larger relative errors, don't enter the flaw size.